# Coherency Strain and the Miscibility Gap of Epitaxial InGaN: a numerical check

```python
"""Coherent spinodal of a regular-solution film clamped to its substrate.

Result under test, for splits into layers stacked along the growth direction:
k*T_s(x) = x(1-x)*(2*Omega - w''(x)), where x is the solute
(InN) fraction, Omega the regular-solution interaction per cation and w(x) the
elastic energy per cation of a layer with the in-plane lattice of the substrate.
At small misfit, constant stiffness lowers T_s without skew and
composition-dependent stiffness skews; at large misfit constant stiffness can
skew too.
Energies are in eV per cation, stiffnesses in GPa, volumes in cubic angstrom.
Material inputs are rough, rounded values for InGaN on GaN.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, fsolve, minimize_scalar
from scipy.special import gammaln

K_B = constants.k / constants.e
GPA_A3 = 1e9 * 1e-30 / constants.e      # eV in one GPa * cubic angstrom
OMEGA = 0.26
MISFIT = 0.11
VOLUME = 23.0
GAN = dict(c11=390.0, c12=140.0, c13=100.0, c33=400.0, c44=100.0)
INN = dict(c11=220.0, c12=120.0, c13=90.0, c33=220.0, c44=50.0)
TEMPERATURE = 800.0


def stiffness_matrix(c):
    m = np.zeros((6, 6))
    m[0, 0] = m[1, 1] = c["c11"]
    m[0, 1] = m[1, 0] = c["c12"]
    m[0, 2] = m[2, 0] = m[1, 2] = m[2, 1] = c["c13"]
    m[2, 2] = c["c33"]
    m[3, 3] = m[4, 4] = c["c44"]
    m[5, 5] = (c["c11"] - c["c12"]) / 2
    return m


def biaxial_modulus(c):
    return c["c11"] + c["c12"] - 2 * c["c13"]**2 / c["c33"]


def stack_energy(c, compositions, substrate=None):
    """Minimum elastic energy density of equal layers sharing in-plane strain.

    With a substrate composition the in-plane strain is fixed; otherwise it
    is free. All out-of-plane strain components relax in every layer.
    """
    root = np.linalg.cholesky(stiffness_matrix(c)).T
    count = len(compositions)
    shared = 3 if substrate is None else 0
    design = np.zeros((6 * count, shared + 3 * count))
    target = np.zeros(6 * count)
    for i, x in enumerate(compositions):
        block = np.zeros((6, shared + 3 * count))
        for j, component in enumerate((2, 3, 4)):
            block[component, shared + 3 * i + j] = 1
        if shared:
            for j, component in enumerate((0, 1, 5)):
                block[component, j] = 1
        offset = -MISFIT * x * np.array([1.0, 1, 1, 0, 0, 0])
        if substrate is not None:
            offset[:2] += MISFIT * substrate
        design[6 * i:6 * i + 6] = root @ block
        target[6 * i:6 * i + 6] = -root @ offset
    solution = np.linalg.lstsq(design, target, rcond=None)[0]
    residual = design @ solution - target
    return 0.5 * residual @ residual / count


def directional_modulus(c, angle):
    """Cahn energy density / misfit^2 for a bulk wave at an angle to c."""
    n1, n3 = np.sin(angle), np.cos(angle)
    s1 = c["c11"] + c["c12"] + c["c13"]
    s3 = 2 * c["c13"] + c["c33"]
    cross = (c["c13"] + c["c44"]) * n1 * n3
    acoustic = np.array([[c["c11"] * n1**2 + c["c44"] * n3**2, cross],
                         [cross, c["c44"] * n1**2 + c["c33"] * n3**2]])
    force = np.array([s1 * n1, s3 * n3])
    return 0.5 * (2 * s1 + s3 - force @ np.linalg.solve(acoustic, force))


def entropy_term(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x)


def free_energy(x, temperature, elastic):
    return OMEGA * x * (1 - x) + K_B * temperature * entropy_term(x) + elastic(x)


def split_temperature(x, elastic, delta=1e-3):
    """Temperature at which splitting into x+delta and x-delta costs nothing."""
    def energy(y):
        return OMEGA * y * (1 - y) + elastic(y)

    def second(g):
        return g(x + delta) + g(x - delta) - 2 * g(x)
    return -second(energy) / (K_B * second(entropy_term))


def critical_point(elastic):
    grid = np.linspace(0.02, 0.98, 481)
    guess = grid[np.argmax(split_temperature(grid, elastic))]
    best = minimize_scalar(lambda x: -split_temperature(x, elastic),
                           bounds=(guess - 0.01, guess + 0.01),
                           method="bounded", options={"xatol": 1e-8})
    return best.x, -best.fun


def common_tangent(temperature, elastic):
    """Coexisting compositions: tangent equations checked by a convex hull."""
    grid = np.linspace(1e-4, 1 - 1e-4, 4001)
    values = free_energy(grid, temperature, elastic)
    hull = []
    for i in range(len(grid)):
        while len(hull) > 1:
            a, b = hull[-2], hull[-1]
            turn = ((grid[b] - grid[a]) * (values[i] - values[a])
                    - (values[b] - values[a]) * (grid[i] - grid[a]))
            if turn > 0:
                break
            hull.pop()
        hull.append(i)
    widest = int(np.argmax(np.diff(hull)))
    ends = grid[[hull[widest], hull[widest + 1]]]

    def equations(pair):
        f = free_energy(pair, temperature, elastic)
        h = 1e-5
        slope = (free_energy(pair + h, temperature, elastic)
                 - free_energy(pair - h, temperature, elastic)) / (2 * h)
        chord = (f[1] - f[0]) / (pair[1] - pair[0])
        return slope - chord
    pair = fsolve(equations, ends, xtol=1e-10)
    assert np.max(np.abs(equations(pair))) < 1e-8
    assert np.allclose(pair, ends, atol=1e-3)
    return pair


# Ideal mixing entropy against the logarithm of the number of arrangements.
sites, solute = 10**6, 300000
count_log = gammaln(sites + 1) - gammaln(solute + 1) - gammaln(sites - solute + 1)
assert np.isclose(count_log / sites, -entropy_term(0.3), rtol=1e-4)

# Clamped-layer modulus and Cahn's energy against minimisation of all strains.
for material in (GAN, INN):
    measured = stack_energy(material, [1.0], substrate=0.0) / MISFIT**2
    assert np.isclose(measured, biaxial_modulus(material), rtol=1e-10)
    assert np.isclose(directional_modulus(material, 0.0), measured, rtol=1e-10)
layers = np.array([0.05, 0.4, 0.15, 0.9, 0.3, 0.62])
y_gan, y_inn = biaxial_modulus(GAN), biaxial_modulus(INN)
free_stack = stack_energy(GAN, layers)
assert np.isclose(free_stack, y_gan * MISFIT**2 * np.var(layers), rtol=1e-9)
for substrate in (0.0, 0.7):
    extra = stack_energy(GAN, layers, substrate) - free_stack
    expected = y_gan * MISFIT**2 * (layers.mean() - substrate)**2
    assert np.isclose(extra, expected, rtol=1e-8)

# At small misfit the slope of w'' does not depend on the substrate.
xs, sub, y0, y1 = sp.symbols("x substrate y0 y1")
assert sp.expand(sp.diff((y0 + y1 * xs) * (xs - sub)**2, xs, 3) - 6 * y1) == 0

# Weak-misfit model: constant stiffness lowers, varying stiffness also skews.
A_WEAK, SOFT = 0.10, 0.40
T_WEAK = 700.0
for substrate in (0.0, 0.3, 1.0):
    def constant(x, s=substrate):
        return A_WEAK * (x - s)**2
    xc_constant, tc_constant = critical_point(constant)
    assert abs(xc_constant - 0.5) < 1e-4
    assert np.isclose(tc_constant, (OMEGA - A_WEAK) / (2 * K_B), rtol=1e-5)
    weak_gap = common_tangent(T_WEAK, constant)
    assert abs(weak_gap.sum() - 1) < 1e-6


def cubic_critical_composition(softening):
    b, d = OMEGA - A_WEAK, 3 * A_WEAK * softening
    return (d - b + np.sqrt(d * d + b * d + b * b)) / (3 * d)


weak_results = {}
for softening in (SOFT, -SOFT, 0.02):
    weak_results[softening] = critical_point(
        lambda x: A_WEAK * x**2 * (1 - softening * x))
    assert abs(weak_results[softening][0]
               - cubic_critical_composition(softening)) < 1e-4
assert weak_results[SOFT][0] > 0.5 > weak_results[-SOFT][0]
small_shift = 3 * A_WEAK * 0.02 / (8 * (OMEGA - A_WEAK))
assert np.isclose(weak_results[0.02][0] - 0.5, small_shift, rtol=0.05)


# Large misfit: several continuations of linear elasticity.
def linear_modulus(x):
    return y_gan + (y_inn - y_gan) * x


def interpolated_modulus(x):
    mixed = {key: GAN[key] + (INN[key] - GAN[key]) * x for key in GAN}
    return biaxial_modulus(mixed)


def layer_energy(x, measure="engineering", modulus=linear_modulus):
    stretch = 1 / (1 + MISFIT * x)
    strain = {"engineering": stretch - 1, "logarithmic": np.log(stretch),
              "Green": (stretch**2 - 1) / 2}[measure]
    return VOLUME * (1 + MISFIT * x)**3 * modulus(x) * strain**2 * GPA_A3


a_gan = VOLUME * y_gan * MISFIT**2 * GPA_A3
a_inn = VOLUME * y_inn * MISFIT**2 * GPA_A3
soft = 1 - y_inn / y_gan


def elastic_curvature(x):
    return a_gan * (2 + 6 * (MISFIT - soft) * x - 12 * MISFIT * soft * x**2)


def spinodal(x):
    return x * (1 - x) * (2 * OMEGA - elastic_curvature(x)) / K_B


samples = np.array([0.2, 0.5, 0.7, 0.8, 0.9])
assert np.allclose(spinodal(samples), split_temperature(samples, layer_energy),
                   rtol=2e-4, atol=0.1)

x_bulk, t_bulk = critical_point(lambda x: 0 * x)
assert np.isclose(t_bulk, OMEGA / (2 * K_B), rtol=1e-5)
variants = {
    "engineering strain": layer_energy,
    "logarithmic strain": lambda x: layer_energy(x, "logarithmic"),
    "Green strain": lambda x: layer_energy(x, "Green"),
    "interpolated C_ij": lambda x: layer_energy(x, modulus=interpolated_modulus),
}
variant_results = {}
for name, elastic in variants.items():
    xc, tc = critical_point(elastic)
    assert 0 < tc < t_bulk and xc > 0.5
    assert split_temperature(0.2, elastic) < 0
    onset = brentq(lambda x: split_temperature(x, elastic), 0.2, xc)
    variant_results[name] = (xc, tc, onset)
x_film, t_film, x_onset = variant_results["engineering strain"]

crossing = brentq(elastic_curvature, 0.3, 0.99)
bulk_spinodal = 2 * OMEGA * samples * (1 - samples) / K_B
assert np.all((spinodal(samples) < bulk_spinodal) == (samples < crossing))

gap_bulk = common_tangent(TEMPERATURE, lambda x: 0 * x)
gap_film = common_tangent(TEMPERATURE, layer_energy)
spin_film = [brentq(lambda x: spinodal(x) - TEMPERATURE, x_onset, x_film),
             brentq(lambda x: spinodal(x) - TEMPERATURE, x_film, 0.999)]
half_width = np.sqrt(0.25 - K_B * TEMPERATURE / (2 * OMEGA))
spin_bulk = [0.5 - half_width, 0.5 + half_width]
assert gap_film[0] < spin_film[0] < spin_film[1] < gap_film[1]
assert gap_film.sum() > 1

# Softest bulk wave direction, with constant stiffness of either end member.
angles = np.linspace(0, np.pi / 2, 901)
softest = {}
for name, material in (("GaN", GAN), ("InN", INN)):
    moduli = np.array([directional_modulus(material, t) for t in angles])
    i = int(np.argmin(moduli))
    energy = VOLUME * moduli[i] * MISFIT**2 * GPA_A3
    assert energy > OMEGA
    softest[name] = (moduli[i], np.degrees(angles[i]), energy)

print(f"Input Omega = {OMEGA:.2f} eV per cation; misfit = {MISFIT:.2f}")
print(f"Input volume = {VOLUME:.0f} cubic angstrom per cation")
for name, material in (("GaN", GAN), ("InN", INN)):
    text = ", ".join(f"{key}={value:.0f}" for key, value in material.items())
    print(f"Input stiffness {name}: {text} GPa")
print(f"Biaxial modulus Y: GaN {y_gan:.1f}, InN {y_inn:.1f} GPa")
print(f"Coherency energy A: GaN Y {a_gan:.3f}, InN Y {a_inn:.3f} eV")
print(f"Ratio A/Omega: GaN Y {a_gan/OMEGA:.2f}, InN Y {a_inn/OMEGA:.2f}")
print(f"Softening s = 1 - Y_InN/Y_GaN = {soft:.3f}")
print(f"Bulk critical point: x = {x_bulk:.3f}, T = {t_bulk:.0f} K")
print(f"Engineering strain, linear Y: film critical point x = {x_film:.3f}, T = {t_film:.0f} K")
print(f"Engineering strain, linear Y: film unstable only above x = {x_onset:.3f}")
print(f"Engineering strain, linear Y: T_s raised above x = {crossing:.3f}")
for x, film, bulk in zip(samples, spinodal(samples), bulk_spinodal):
    print(f"x = {x:.1f}: w'' = {elastic_curvature(x):.3f} eV, "
          f"T_s film {film:.0f} K, bulk {bulk:.0f} K")
print(f"Comparison temperature = {TEMPERATURE:.0f} K")
print(f"Bulk binodal x = {gap_bulk[0]:.3f}, {gap_bulk[1]:.3f}")
print(f"Bulk spinodal x = {spin_bulk[0]:.3f}, {spin_bulk[1]:.3f}")
print(f"Engineering strain, linear Y: film binodal x = {gap_film[0]:.3f}, {gap_film[1]:.3f}")
print(f"Engineering strain, linear Y: film spinodal x = {spin_film[0]:.3f}, {spin_film[1]:.3f}")
for name, (xc, tc, onset) in variant_results.items():
    print(f"{name}: x_c = {xc:.3f}, T_c = {tc:.0f} K, onset x = {onset:.3f}")
for name, (modulus, angle, energy) in softest.items():
    print(f"Softest bulk wave, {name}: {modulus:.1f} GPa at {angle:.1f} deg "
          f"from c, energy {energy:.3f} eV")
print(f"Weak model: A = {A_WEAK:.2f} eV, |s| = {SOFT:.2f}")
print(f"Weak, constant Y: x_c = {xc_constant:.3f}, T_c = {tc_constant:.0f} K")
print(f"Weak, constant Y, binodal at {T_WEAK:.0f} K: "
      f"x = {weak_gap[0]:.3f}, {weak_gap[1]:.3f}")
for value, label in ((SOFT, "softer"), (-SOFT, "stiffer")):
    xc, tc = weak_results[value]
    print(f"Weak, {label} solute: x_c = {xc:.3f}, T_c = {tc:.0f} K")
print("all assertions hold")
```

Output:

```
Input Omega = 0.26 eV per cation; misfit = 0.11
Input volume = 23 cubic angstrom per cation
Input stiffness GaN: c11=390, c12=140, c13=100, c33=400, c44=100 GPa
Input stiffness InN: c11=220, c12=120, c13=90, c33=220, c44=50 GPa
Biaxial modulus Y: GaN 480.0, InN 266.4 GPa
Coherency energy A: GaN Y 0.834, InN Y 0.463 eV
Ratio A/Omega: GaN Y 3.21, InN Y 1.78
Softening s = 1 - Y_InN/Y_GaN = 0.445
Bulk critical point: x = 0.500, T = 1509 K
Engineering strain, linear Y: film critical point x = 0.822, T = 953 K
Engineering strain, linear Y: film unstable only above x = 0.585
Engineering strain, linear Y: T_s raised above x = 0.805
x = 0.2: w'' = 1.313 eV, T_s film -1472 K, bulk 965 K
x = 0.5: w'' = 0.707 eV, T_s film -542 K, bulk 1509 K
x = 0.7: w'' = 0.254 eV, T_s film 648 K, bulk 1267 K
x = 0.8: w'' = 0.013 eV, T_s film 941 K, bulk 965 K
x = 0.9: w'' = -0.238 eV, T_s film 792 K, bulk 543 K
Comparison temperature = 800 K
Bulk binodal x = 0.028, 0.972
Bulk spinodal x = 0.157, 0.843
Engineering strain, linear Y: film binodal x = 0.667, 0.939
Engineering strain, linear Y: film spinodal x = 0.738, 0.898
engineering strain: x_c = 0.822, T_c = 953 K, onset x = 0.585
logarithmic strain: x_c = 0.853, T_c = 723 K, onset x = 0.661
Green strain: x_c = 0.795, T_c = 1165 K, onset x = 0.517
interpolated C_ij: x_c = 0.829, T_c = 1147 K, onset x = 0.582
Softest bulk wave, GaN: 381.8 GPa at 51.7 deg from c, energy 0.663 eV
Softest bulk wave, InN: 202.4 GPa at 59.8 deg from c, energy 0.352 eV
Weak model: A = 0.10 eV, |s| = 0.40
Weak, constant Y: x_c = 0.500, T_c = 928 K
Weak, constant Y, binodal at 700 K: x = 0.115, 0.885
Weak, softer solute: x_c = 0.565, T_c = 1299 K
Weak, stiffer solute: x_c = 0.377, T_c = 626 K
all assertions hold
```
